# At What Temperature Does a Trap Emit 402 Times per Second?: a numerical check

```python
# Result under test: the trap emission law e(T) = A T^2 exp(-E/(k T)),
# A = 1e7 s^-1 K^-2, E = 0.40 eV, equals 402 s^-1 at one temperature only,
# T = (E/k) / (2 W(sqrt(M)/2)), M = A (E/k)^2 / e, W = Lambert function.
# x = E/(k T). Setting: electron trap in a silicide / n-silicon diode.
# Silicon and diode parameters are rough typical values, in SI inside.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

q, kB, hbar, h, m0 = sc.e, sc.k, sc.hbar, sc.h, sc.m_e
k_eV = kB / q
A, E, target = 1.0e7, 0.40, 402.0


def rate(T, energy=E, prefactor=A):
    return prefactor * T**2 * np.exp(-energy / (k_eV * T))


def solve_T(value, energy=E, prefactor=A):
    return brentq(lambda T: np.log(rate(T, energy, prefactor) / value),
                  100.0, 500.0, xtol=1e-11)


# Root from the rate law against the closed form
T_root = solve_T(target)
theta = E / k_eV
M = A * theta**2 / target
x = 2 * lambertw(np.sqrt(M) / 2).real
T_closed = theta / x
assert abs(T_root - T_closed) < 1e-7
assert round(T_root) == 222
grid = np.linspace(50, 1000, 5000)
assert np.all(np.diff(rate(grid)) > 0)

# Fixed-point iteration, its invariant interval and its error factor
iterates = [300.0]
for _ in range(5):
    iterates.append(theta / np.log(A * iterates[-1]**2 / target))
errors = np.array(iterates) - T_root
error_factor = errors[5] / errors[4]
assert abs(error_factor + 2 / x) < 1e-3
map_low, map_high = np.log(M) - 2 * np.log(np.array([25.0, 15.0]))
assert 15 < map_low < map_high < 25
assert 15 < theta / iterates[0] < 25

# Sampled transient: the peak over temperature selects one rate
t1, t2 = 1e-3, 5e-3
window_rate = np.log(t2 / t1) / (t2 - t1)


def signal(T):
    return np.exp(-rate(T) * t1) - np.exp(-rate(T) * t2)


peak = minimize_scalar(lambda T: -signal(T), bounds=(190, 260),
                       method="bounded", options={"xatol": 1e-8})
T_window = solve_T(window_rate)
assert abs(peak.x - T_window) < 1e-4

# Sensitivities: derivative formulas against solving again
slope_rate = T_root / (2 + x)            # K per unit of ln(rate)
slope_E = T_root * x / (2 + x) / E       # K per eV
d = 1e-4
num_rate = (solve_T(target * np.exp(d)) - solve_T(target * np.exp(-d))) / (2*d)
num_E = (solve_T(target, E + d) - solve_T(target, E - d)) / (2 * d)
num_A = (solve_T(target, E, A * np.exp(d))
         - solve_T(target, E, A * np.exp(-d))) / (2 * d)
assert abs(num_rate / slope_rate - 1) < 1e-5
assert abs(num_E / slope_E - 1) < 1e-5
assert abs(num_A / slope_rate + 1) < 1e-5
shift_double_A = solve_T(target, E, 2 * A) - T_root

# Prefactor from detailed balance: cross section sigma in m^2
m_dos = 1.08 * m0


def band_density(T):
    return 2 * (2 * np.pi * m_dos * kB * T / h**2)**1.5


def thermal_speed(T):
    return np.sqrt(3 * kB * T / m_dos)


sigma = A * T_root**2 / (thermal_speed(T_root) * band_density(T_root))


def balance_rate(T, fermi_depth):
    # capture flux / occupation; energies measured down from the band edge
    i0 = quad(lambda u: np.sqrt(u) * np.exp(-u), 0, 60)[0]
    i1 = quad(lambda u: u**1.5 * np.exp(-u), 0, 60)[0]
    dos = (2 * m_dos / hbar**2)**1.5 / (2 * np.pi**2)
    n = dos * (kB * T)**1.5 * i0 * np.exp(-fermi_depth / (k_eV * T))
    speed = np.sqrt(2 * kB * T / m_dos * i1 / i0)
    occupied = 1 / (1 + np.exp((fermi_depth - E) / (k_eV * T)))
    empty = 1 / (1 + np.exp((E - fermi_depth) / (k_eV * T)))
    return sigma * speed * n * empty / occupied


for T_test, depth in [(180.0, 0.20), (260.0, 0.35), (300.0, 0.45)]:
    assert abs(balance_rate(T_test, depth) / rate(T_test) - 1) < 1e-5

# Largest depletion field, checked by integrating the field profile
eps = 11.7 * sc.epsilon_0
doping, bending = 1e21, 5.5
field = np.sqrt(2 * q * doping * bending / eps)
width = eps * field / (q * doping)
drop = quad(lambda s: q * doping * (width - s * width) / eps * width, 0, 1)[0]
assert abs(drop / bending - 1) < 1e-9

# Poole-Frenkel lowering (trap positive when empty), checked by locating the
# barrier top. The lowering along the field, at the largest field, is applied
# to every emission direction, so the temperature shift is an upper estimate.
lowering = np.sqrt(q * field / (np.pi * eps))
top = minimize_scalar(
    lambda r: q / (4 * np.pi * eps * r * 1e-9) + field * r * 1e-9,
    bounds=(0.5, 50), method="bounded", options={"xatol": 1e-8})
assert abs(top.fun / lowering - 1) < 1e-7
T_pf = solve_T(target, E - lowering)

# Thermally assisted tunnelling through a triangular barrier (trap neutral when
# empty): a one-direction semiclassical estimate at the largest field.
# Averaging over directions gives a smaller shift.
m_tun = 0.26 * m0


def tunnel_K(T):
    return 4 * np.sqrt(2 * m_tun) * (kB * T)**1.5 / (3 * hbar * q * field)


def tunnel_factor(T):
    K = tunnel_K(T)
    return 1 + quad(lambda z: np.exp(z - K * z**1.5), 0, E / (k_eV * T))[0]


z_test = 3.0
depth_J = z_test * kB * T_root
length = depth_J / (q * field)
action = 2 * quad(lambda s: np.sqrt(2 * m_tun * depth_J * (1 - s)) / hbar
                  * length, 0, 1)[0]
assert abs(action / (tunnel_K(T_root) * z_test**1.5) - 1) < 1e-6
T_tun = brentq(lambda T: np.log(rate(T) * tunnel_factor(T) / target), 150, 300)
assert T_pf < T_tun < T_root

# Smaller neglected effects at the solution temperature
kT = k_eV * T_root
barrier = 0.65 - np.sqrt(q * field / (4 * np.pi * eps))
richardson = 4 * np.pi * q * m0 * kB**2 / h**3
leakage = richardson * T_root**2 * np.exp(-barrier / kT)
recapture = sigma * leakage / q
hole_ratio = np.exp(-(1.12 - 2 * E) / kT)
Nc = band_density(T_root)
b = Nc / 2 * np.exp(-0.045 / kT)
n_free = 2 * b * doping / (b + np.sqrt(b**2 + 4 * b * doping))
assert abs(n_free**2 / (doping - n_free) / b - 1) < 1e-6
assert recapture < 0.01 * target and hole_ratio < 0.01

print(f"Prefactor A: {A:.1e} s^-1 K^-2")
print(f"Trap energy E: {E:.2f} eV")
print(f"Target rate: {target:.0f} s^-1")
print(f"Boltzmann constant: {k_eV:.6e} eV/K")
print(f"E/k: {theta:.2f} K")
for i, value in enumerate(iterates):
    print(f"Iterate {i}: {value:.4f} K")
print(f"Error factor, last step: {error_factor:.4f}")
print(f"Predicted error factor -2/x: {-2/x:.4f}")
print(f"M: {M:.5e}; ln M: {np.log(M):.4f} (no unit)")
print(f"Image of x interval [15,25]: {map_low:.3f} to {map_high:.3f}")
print(f"Lambert argument sqrt(M)/2: {np.sqrt(M)/2:.5e}")
print(f"x = E/kT: {x:.4f}")
print(f"Temperature, closed form: {T_closed:.4f} K")
print(f"Temperature, bracketing: {T_root:.4f} K")
print(f"kT at solution: {kT:.6f} eV")
print(f"Rate at solution: {rate(T_closed):.4f} s^-1")
print(f"Rate at 222 K: {rate(222.0):.2f} s^-1")
print(f"Sampling times: {t1*1e3:.0f} and {t2*1e3:.0f} ms")
print(f"Rate selected by sampling: {window_rate:.3f} s^-1")
print(f"Signal peak temperature: {peak.x:.3f} K")
print(f"Signal peak height / initial transient: {-peak.fun:.4f}")
print(f"Shift for 1 % higher rate: {0.01*slope_rate:.4f} K")
print(f"Shift for 0.01 eV higher E: {0.01*slope_E:.3f} K")
print(f"Shift for doubled A: {shift_double_A:.3f} K")
print(f"Capture cross section, density-of-states mass in speed: {sigma*1e4:.3e} cm2")
print(f"Doping: {doping*1e-6:.1e} cm^-3; band bending: {bending:.1f} V")
print(f"Depletion width: {width*1e9:.0f} nm")
print(f"Largest field: {field*1e-8:.4f} MV/cm")
print(f"Field / rough breakdown field 0.3 MV/cm: {field/3e7:.3f}")
print(f"Poole-Frenkel lowering: {lowering:.4f} eV")
print(f"Temperature with Poole-Frenkel, largest lowering in every direction: {T_pf:.2f} K")
print(f"Shift from Poole-Frenkel, upper estimate: {T_pf-T_root:.2f} K")
print(f"Tunnelling K at solution: {tunnel_K(T_root):.3f}")
print(f"Tunnelling rate factor at solution, one-direction semiclassical: {tunnel_factor(T_root):.3f}")
print(f"Temperature with tunnelling, one-direction semiclassical: {T_tun:.2f} K")
print(f"Shift from tunnelling, one-direction semiclassical: {T_tun-T_root:.2f} K")
print(f"Lowered contact barrier: {barrier:.4f} eV")
print(f"Leakage current density: {leakage*1e-4:.2e} A/cm2")
print(f"Recapture rate from leakage, order: {recapture:.1e} s^-1")
print(f"Hole / electron emission, equal A, room-temperature gap: {hole_ratio:.1e}")
print(f"Ionised dopant fraction in neutral bulk: {n_free/doping:.5f}")
print(f"Electron density / band density: {n_free/Nc:.1e}")
print("no test failed")
```

Printed output:

```
Prefactor A: 1.0e+07 s^-1 K^-2
Trap energy E: 0.40 eV
Target rate: 402 s^-1
Boltzmann constant: 8.617333e-05 eV/K
E/k: 4641.81 K
Iterate 0: 300.0000 K
Iterate 1: 215.6051 K
Iterate 2: 222.4309 K
Iterate 3: 221.7684 K
Iterate 4: 221.8316 K
Iterate 5: 221.8256 K
Error factor, last step: -0.0956
Predicted error factor -2/x: -0.0956
M: 5.35979e+11; ln M: 27.0074 (no unit)
Image of x interval [15,25]: 20.570 to 21.591
Lambert argument sqrt(M)/2: 3.66053e+05
x = E/kT: 20.9254
Temperature, closed form: 221.8261 K
Temperature, bracketing: 221.8261 K
kT at solution: 0.019115 eV
Rate at solution: 402.0000 s^-1
Rate at 222 K: 409.28 s^-1
Sampling times: 1 and 5 ms
Rate selected by sampling: 402.359 s^-1
Signal peak temperature: 221.835 K
Signal peak height / initial transient: 0.5350
Shift for 1 % higher rate: 0.0968 K
Shift for 0.01 eV higher E: 5.062 K
Shift for doubled A: -6.518 K
Capture cross section, density-of-states mass in speed: 2.843e-15 cm2
Doping: 1.0e+15 cm^-3; band bending: 5.5 V
Depletion width: 2667 nm
Largest field: 0.0412 MV/cm
Field / rough breakdown field 0.3 MV/cm: 0.137
Poole-Frenkel lowering: 0.0451 eV
Temperature with Poole-Frenkel, largest lowering in every direction: 198.91 K
Shift from Poole-Frenkel, upper estimate: -22.92 K
Tunnelling K at solution: 2.232
Tunnelling rate factor at solution, one-direction semiclassical: 1.826
Temperature with tunnelling, one-direction semiclassical: 215.97 K
Shift from tunnelling, one-direction semiclassical: -5.86 K
Lowered contact barrier: 0.6275 eV
Leakage current density: 3.28e-08 A/cm2
Recapture rate from leakage, order: 5.8e-04 s^-1
Hole / electron emission, equal A, room-temperature gap: 5.4e-08
Ionised dopant fraction in neutral bulk: 0.99883
Electron density / band density: 5.6e-05
no test failed
```
